# Jamming of Random Pair Adsorption on a One-Dimensional Lattice

## Four sites in a row

Take four sites in a line, all empty, with a wall at each end. A precursor molecule reacts by occupying two neighbouring empty sites, and once there it neither leaves nor moves. The first molecule can take sites 1–2, 2–3 or 3–4, each with probability 1/3.

If it takes an end pair, the other end pair is still free, a second molecule fills it, and no site is left over. If it takes the middle pair, sites 1 and 4 remain. Both are empty, but neither has an empty neighbour, so neither can ever react. The mean number of unreacted sites is

$$\frac23\cdot 0+\frac13\cdot 2=\frac23 .$$

Four sites could have held two molecules without waste. The loss comes from a random first choice that cannot be undone. A row in which no empty pair is left is called jammed, and the fraction of filled sites in it is the jamming coverage.

On a long row, jamming alone does not fix the coverage. Two filled pairs can be separated by at most one empty site, so the unreacted fraction may lie anywhere from 0 (pairs packed without gaps) to 1/3 (one empty site after every pair). Which value occurs depends on how the row is filled. The rule used here is as follows:

- All sites are equivalent, and all are empty at the start.
- Every pair of neighbouring empty sites is filled at the same rate $k$, whatever surrounds it.
- There is no desorption, no hopping and no reaction on a single site.

Under this rule the unreacted fraction of a long row is $e^{-2}=0.1353$, and the jamming coverage is $1-e^{-2}=0.8647$.

## First derivation: counting what a gap leaves behind

Call a run of $m$ empty sites bounded by filled sites or walls a closed gap of length $m$. Let $V_m$ be the mean number of its sites that are still empty when it has jammed. Clearly $V_0=0$ and $V_1=1$.

**The recursion.** For $m\ge2$ the gap contains $m-1$ pairs. Their rates are equal, so each is the first to be filled with probability $1/(m-1)$. If $i$ empty sites remain to the left of the new molecule, then $m-2-i$ remain to the right, with $i=0,\dots,m-2$. The two parts are now closed gaps that share no pair, so neither affects the final state of the other. Hence

$$V_m=\frac{1}{m-1}\sum_{i=0}^{m-2}\left(V_i+V_{m-2-i}\right).$$

Both terms run over the same values, once upwards and once downwards, so their sums are equal:

$$(m-1)V_m=2\sum_{j=0}^{m-2}V_j ,\qquad m\ge2. \tag{1}$$

This gives $V_2=0$, $V_3=1$ and $V_4=\frac23(0+1+0)=\frac23$, as found above.

**The generating function.** Define $V(x)=\sum_{m\ge0}V_mx^m$, multiply (1) by $x^m$ and sum over $m\ge2$. On the left, $\sum mV_mx^m=xV'$ and $\sum V_mx^m=V$. The sums may start at $m=0$, because the $m=0$ term vanishes through $V_0=0$ and the $m=1$ term through the factor $m-1$. The left side is therefore $xV'-V$.

On the right, write $m=j+2+l$ with $l\ge0$. Each $V_j$ is then multiplied by $x^{j+2}(1+x+x^2+\dots)=x^{j+2}/(1-x)$, so that

$$xV'-V=\frac{2x^2}{1-x}\,V .$$

Division by $xV$ gives

$$\frac{V'}{V}=\frac1x+\frac{2x}{1-x}=\frac1x-2+\frac{2}{1-x},$$

and integration gives $\ln V=\ln x-2x-2\ln(1-x)+\text{const}$. For small $x$ the series begins with $V_1x=x$, so the constant is zero:

$$V(x)=\frac{x\,e^{-2x}}{(1-x)^2}. \tag{2}$$

**Long gaps.** Write the numerator as $g(x)=xe^{-2x}=\sum_{k\ge1}g_kx^k$, with $g_k=(-2)^{k-1}/(k-1)!$. Since $1/(1-x)^2=\sum_{l\ge0}(l+1)x^l$, the coefficient of $x^m$ in (2) is

$$V_m=\sum_{k=1}^{m}(m+1-k)\,g_k .$$

Extend the sum to infinity and subtract what was added. The term $k=m+1$ is zero, so

$$V_m=\sum_{k=1}^{\infty}(m+1-k)g_k+R_m,\qquad R_m=\sum_{k\ge m+2}(k-m-1)\,g_k .$$

The infinite sum is $(m+1)g(1)-g'(1)$. With $g(1)=e^{-2}$ and $g'(x)=(1-2x)e^{-2x}$, so that $g'(1)=-e^{-2}$,

$$V_m=(m+2)\,e^{-2}+R_m. \tag{3}$$

To bound the remainder, put $k=m+1+p$ and use $(m+p)!\ge m!\,p!$:

$$|R_m|\le\sum_{p\ge1}\frac{p\,2^{m+p}}{(m+p)!}\le\frac{2^m}{m!}\sum_{p\ge1}\frac{p\,2^p}{p!}=\frac{2^m}{m!}\,2e^2 .$$

This vanishes faster than any power of $1/m$. The approach is quick in practice: recursion (1) gives $V_6=1.0667$ against $8e^{-2}=1.0827$, and $V_{10}=1.62399$ against $12e^{-2}=1.62402$.

The unreacted fraction $V_m/m$ tends to $e^{-2}$. At finite length the walls raise it by the relative amount $2/m$, apart from the tiny $R_m$. A ring shows that this is an end effect. On a ring of $N$ sites the first molecule leaves a closed gap of $N-2$ sites, so the mean number of unreacted sites is $V_{N-2}=Ne^{-2}+R_{N-2}$. The ring has no ends, and the term proportional to $1/N$ is absent from its unreacted fraction.

## Second derivation: following the row in time

Now take an infinite row. Let $E_n(t)$ be the probability that $n$ given consecutive sites are all empty at time $t$. The starting state and the rule are the same everywhere along the row, so $E_n$ does not depend on which sites are chosen. $E_1$ is the fraction of empty sites, and the coverage is $\theta=1-E_1$.

**The rate equations.** Nothing ever empties, so $E_n$ can only fall. An empty string of $n$ sites is destroyed in two ways. Any of its $n-1$ inner pairs may be filled, each at rate $k$. Or a molecule may land across one end, taking the last site of the string and the site beyond it. That outer site must then be empty too, so the event requires $n+1$ consecutive empty sites. There are two ends, and

$$\frac{dE_n}{dt}=-k\left[(n-1)E_n+2E_{n+1}\right],\qquad E_n(0)=1. \tag{4}$$

Each equation contains the next unknown, so the set does not close by itself.

**The solution.** The inner pairs alone would give the decay $e^{-(n-1)kt}$. Take this factor out and try a remainder that is the same for all $n$:

$$E_n(t)=e^{-(n-1)kt}\,\varphi(t),\qquad\varphi(0)=1 .$$

The left side of (4) becomes $e^{-(n-1)kt}\left[\varphi'-(n-1)k\varphi\right]$. The right side becomes $e^{-(n-1)kt}\left[-(n-1)k\varphi-2ke^{-kt}\varphi\right]$, because $E_{n+1}$ carries one more factor $e^{-kt}$. The terms with $n-1$ cancel, and every equation reduces to the same one:

$$\varphi'=-2k\,e^{-kt}\varphi .$$

Integration from 0 to $t$ gives $\ln\varphi=-2(1-e^{-kt})$. Since $E_1=\varphi$,

$$E_1(t)=\exp\left[-2\left(1-e^{-kt}\right)\right],\qquad E_n(t)=e^{-(n-1)kt}E_1(t). \tag{5}$$

**No other solution.** An infinite set of equations might have several solutions, so this has to be excluded. Let $D_n$ be the difference between (5) and the true probabilities. Both lie between 0 and 1, so $|D_n|\le1$. The set (4) is linear and $D_n(0)=0$, hence

$$D_n(t)=-2k\int_0^t e^{-(n-1)k(t-s)}D_{n+1}(s)\,ds,\qquad |D_n(t)|\le2k\int_0^t|D_{n+1}(s)|\,ds .$$

Inserting the same bound for $D_{n+1}$, then for $D_{n+2}$, and so on $q$ times gives $|D_n(t)|\le(2kt)^q/q!$. This holds for every $q$ and tends to zero as $q$ grows, so $D_n=0$.

**Late times.** As $kt\to\infty$, $E_1\to e^{-2}$, while $E_2=e^{-kt}E_1\to0$. Empty sites survive but empty pairs do not, so every unreacted site is isolated. Expanding (5) for small $e^{-kt}$ gives $E_1\approx e^{-2}(1+2e^{-kt})$: the last pairs disappear exponentially, with time constant $1/k$.

**Early times.** For small $kt$ the exponent in (5) is $-2kt+(kt)^2$ to second order, so

$$E_1\approx1-2kt+(kt)^2+\tfrac12(2kt)^2=1-2kt+3(kt)^2 .$$

The first-order term says that each site belongs to two pairs. The second-order term shows the correlation between neighbours. If sites were treated as independent, $E_2$ would be replaced by $E_1^2$, and (4) with $n=1$ would read $dE_1/dt=-2kE_1^2$. Its solution is

$$E_1^{\text{indep}}=\frac{1}{1+2kt}\approx1-2kt+4(kt)^2 .$$

This mean-field curve falls to zero: the approximation has no jamming at all. It fails because it keeps assigning isolated sites a chance of having an empty neighbour. In the correct solution the chance that the right-hand neighbour of an empty site is also empty is $E_2/E_1=e^{-kt}$, which dies out while $E_1$ does not.

## What each derivation assumes

Both derivations use irreversible filling, immobile products, no single-site reaction and equal rates for all empty pairs. They use these assumptions differently.

The gap count needs no clock. It asks which pair is filled first, and for this only the ratios of rates matter. It also treats walls directly. In return it says nothing about how long jamming takes, and it reaches the long row as a limit.

The rate equations give the whole uptake curve, but their solution (5) is for a uniform infinite row that starts empty. If the pressure varies during the dose, $k$ depends on time. Dividing (4) by $k(t)$ shows that the solution is unchanged when $kt$ is replaced by $\int_0^tk\,dt'$. The final $e^{-2}$ is then the same, provided this integral grows without limit.

The gap count also extends easily to unequal rates. Suppose a pair with one filled neighbour is filled at rate $rk$ instead of $k$, and let a wall act as a filled neighbour. A closed gap with $m\ge3$ has two end pairs of rate $rk$ and $m-3$ inner pairs of rate $k$. An end pair leaves one gap of $m-2$ sites; an inner pair leaves gaps of $i$ and $m-2-i$ sites, with $i=1,\dots,m-3$. Weighting each outcome by its share of the total rate gives

$$(2r+m-3)\,V_m=2r\,V_{m-2}+2\sum_{i=1}^{m-3}V_i ,\qquad m\ge3, \tag{6}$$

where the sum is empty for $m=3$. The single pair in a gap of two sites has filled neighbours on both sides. Its rate affects when it is filled but not the outcome, so $V_2=0$ for any positive rate.

For four sites, (6) gives $V_4=2/(1+2r)$. Slow edges ($r<1$) favour the wasteful middle position, while fast edges ($r>1$) favour close packing. For a long row the unreacted fraction is the increase of $V_m$ per added site at large $m$. The value $e^{-2}$ thus belongs to $r=1$ and is not a general property of pair adsorption.

## An oxygen pulse on rows of ruthenium sites

The (110) surface of RuO$_2$ carries parallel rows of undercoordinated Ru atoms. An O$_2$ molecule that dissociates there can place its two atoms on neighbouring sites of one row, which is the geometry of the model. Consider an oxygen pulse of 0.20 s at $1.0\times10^{-4}$ Torr and 300 K. The surface parameters are rough typical values: site spacing 0.31 nm, distance between rows 0.64 nm, and probability 0.50 that a molecule striking the empty surface dissociates.

**Rate and dose.** Take a gas of density $P/k_BT$ with a Maxwell distribution. Averaged over all molecules, with those moving away from the surface counted as zero, the inward velocity component is $\sqrt{k_BT/2\pi M}$, where $M$ is the molecular mass. The flux is the product of density and this average, $P/\sqrt{2\pi Mk_BT}$, here 358.5 molecules per nm$^2$ and second. One site occupies $0.31\times0.64=0.1984$ nm$^2$ and is struck $358.5\times0.1984=71.1$ times per second. A long row has as many pairs as sites, so

$$k=0.50\times71.1\ \text{s}^{-1}=35.6\ \text{s}^{-1},\qquad kt=35.57\times0.20=7.11 .$$

**Result.** Equation (5) gives an unreacted fraction of 0.1356 after the pulse, 0.16 % above its limit in relative terms. To come within 1 % of the limit one needs $2e^{-kt}=\ln1.01$, or $t=\ln(2/\ln1.01)/k=0.149$ s. The surface has $1/0.1984=5.04$ sites per nm$^2$, so $0.1353\times5.04=0.68$ per nm$^2$ remain unreacted in the limit. Their mean distance along a row is $0.31/0.1353=2.3$ nm. In this model a longer pulse does not remove them.

**Small corrections at 300 K.** A terrace 30 nm long holds 97 sites per row. By (3) its unreacted fraction is $(99/97)e^{-2}=0.138$, about 2 % higher in relative terms. Background water at $1.0\times10^{-7}$ Torr strikes each site 0.019 times during the pulse; if every strike on an isolated site stuck, about 2 % of these sites would be covered. Intact O$_2$ bound by a rough 0.40 eV leaves at the rate $\nu e^{-0.40\,\text{eV}/k_BT}$, with $\nu=10^{13}$ s$^{-1}$. Dividing the strike rate by this rate gives an occupation of $4\times10^{-5}$ on an isolated site, which is negligible.

**Unequal rates.** This is the largest effect estimated at 300 K. If a repulsion of 0.05 eV from one filled neighbour adds fully to the barrier, then $r=e^{-0.05\,\text{eV}/k_BT}=0.145$. Iterating (6) numerically up to 400 sites gives a final unreacted fraction of 0.180, a third more than $e^{-2}$. The approach is also slower. If the repulsions from two filled neighbours add, a gap of two sites is filled at rate $r^2k$, and its dose in this pulse is $0.145^2\times7.11\approx0.15$. The pulse would then be too short to jam the row: with these rates a fraction of about 0.33 is still empty at its end, and about 6 s are needed to come within 1 % of the final 0.180. Conversely, molecules that prefer the edges of filled stretches with $r=2$ leave 0.115, which is 15 % less than $e^{-2}$.

**Temperature.** Take a rough barrier of 1.10 eV for an oxygen atom to hop into an empty neighbouring site, with the same $\nu$. The rate of this hop multiplied by the pulse length of 0.20 s is $7\times10^{-7}$ at 300 K, one at 451 K and about 170 at 550 K. Most atoms in a jammed row have no empty neighbour, so the mean number of hops per atom is smaller. With a rough barrier of 1.40 eV for desorption as O$_2$, the expected number of desorption events per atom pair at 550 K is 0.30. At that temperature neither immobility nor irreversibility holds.

Hopping matters because it moves the empty sites. When two of them meet they form a pair, which can react. In a simulation, a jammed ring of 20,000 sites was given 20 hop attempts per site, each from a random site in a random direction, and every new empty pair was filled at once. In one run the unreacted fraction fell from 0.139 to 0.048; both values scatter by about 0.002 from run to run. The mean over many fillings of such a ring is 0.1353, as shown above; the starting value differs from it by the scatter of a single random filling. Instant refilling overstates the effect when hopping is faster than gas supply, as it is at 550 K with the values used here. The simulation also leaves out desorption, which works the other way. With fast hopping the sites become independent, and filling balances desorption when $kE_1^2=k_d(1-E_1)^2$. At 550 K, $k_d=0.30/0.20\ \text{s}=1.5$ s$^{-1}$ and, for gas at the surface temperature and unchanged sticking, $k\approx26$ s$^{-1}$. This gives $E_1\approx0.19$, so with these barriers the surface at 550 K has more empty sites than $e^{-2}$, not fewer.

**Beside a real process.** Atomic-layer deposition of ruthenium or its oxide is usually run well above room temperature and at pressures far above $10^{-4}$ Torr. Higher pressure shortens the time to jamming in inverse proportion and leaves the final fraction of the model unchanged. It also raises the occupation of single sites by intact O$_2$, which the model ignores: with the 0.40 eV used above this reaches about 0.27 at 1 Torr and 300 K, though it stays below 0.001 at 1 Torr and 550 K. Higher temperature takes the surface outside the model: with these barriers, hopping during a 0.20 s pulse is negligible only well below 450 K. Real films also have other facets, steps and defects. Finally, the energy released on dissociation may throw the two atoms more than one site apart. This would break the assumption of neighbouring sites, and its size has not been estimated here.
